# Thermal Strain of a Relaxed Germanium Film on Thick Silicon: a numerical check

```python
# Result under test: a Ge film, strain-free on thick Si at T_relax and cooled
# elastically to T_room, has in-plane strain exp(I) - 1, where I is the integral
# of (alpha_Ge - alpha_Si) dT from T_room to T_relax. Positive strain = tension.
# alpha: instantaneous linear expansion coefficient, (1/L) dL/dT.
# C11, C12: cubic elastic constants; M: biaxial modulus of a (001) layer.
# The material data are rounded, rough typical values supplied as problem data.
import numpy as np
from scipy.interpolate import CubicSpline
from scipy.optimize import minimize_scalar

temp = np.array([25., 100., 200., 300., 400., 500., 600., 700.])      # deg C
alpha_ge = np.array([5.9, 6.2, 6.6, 6.9, 7.2, 7.5, 7.8, 8.0]) * 1e-6  # 1/K
alpha_si = np.array([2.6, 3.1, 3.5, 3.8, 4.0, 4.1, 4.2, 4.3]) * 1e-6  # 1/K
T_room, T_relax = temp[0], temp[-1]
c11_ge, c12_ge = 129., 48.      # GPa
c11_si, c12_si = 166., 64.      # GPa
a_ge, a_si = 0.566, 0.543       # nm
h_film, h_wafer = 1., 725.      # micrometres


def trapezoid(y, x):
    return float(np.sum(0.5 * (y[1:] + y[:-1]) * np.diff(x)))


def integral(values, low, high):
    """Exact integral of the piecewise linear table between two temperatures."""
    inside = temp[(temp > low) & (temp < high)]
    nodes = np.concatenate(([low], inside, [high]))
    return trapezoid(np.interp(nodes, temp, values), nodes)


def strain_by_cooling(residual=0.0, steps=67500):
    """Follow the lengths of free Ge and of the Si wafer in small steps."""
    dT = (T_relax - T_room) / steps
    mid = T_relax - dT * (np.arange(steps) + 0.5)
    free_ge = np.prod(1 - np.interp(mid, temp, alpha_ge) * dT)
    wafer = (1 + residual) * np.prod(1 - np.interp(mid, temp, alpha_si) * dT)
    return wafer / free_ge - 1


def biaxial_modulus(c11, c12):
    return c11 + c12 - 2 * c12**2 / c11


delta = alpha_ge - alpha_si
I = integral(delta, T_room, T_relax)
I_ge = integral(alpha_ge, T_room, T_relax)
I_si = integral(alpha_si, T_room, T_relax)
strain = np.expm1(I)

# Exponential law against step-by-step cooling, without and with residual strain
misfit = (a_si - a_ge) / a_ge
residual = 0.01 * misfit
strain_residual = (1 + residual) * np.exp(I) - 1
assert abs(strain_by_cooling() - strain) < 1e-9
assert abs(strain_by_cooling(residual) - strain_residual) < 1e-9
assert strain > 0

# Interpolation: smooth curve through the same points, and a coarser table
I_spline = float(CubicSpline(temp, delta).integrate(T_room, T_relax))
keep = [0, 2, 4, 6, 7]
I_coarse = trapezoid(delta[keep], temp[keep])
assert abs(I_spline - I) < 0.01 * I
assert abs(I_coarse - I) < 0.01 * I

# Free-surface condition and modulus against minimization of elastic energy
for c11, c12 in ((c11_ge, c12_ge), (c11_si, c12_si)):
    def energy(e_perp):  # per volume, for unit strain along both in-plane axes
        return 0.5 * c11 * (2 + e_perp**2) + c12 * (1 + 2 * e_perp)
    best = minimize_scalar(energy)
    assert abs(best.x + 2 * c12 / c11) < 1e-6
    assert abs(best.fun - biaxial_modulus(c11, c12)) < 1e-6
M_ge = biaxial_modulus(c11_ge, c12_ge)
M_si = biaxial_modulus(c11_si, c12_si)
strain_perp = -2 * c12_ge / c11_ge * strain
stress = M_ge * strain

# Finite wafer: minimize the energy of the two layers, stretching and bending
r = M_ge * h_film / (M_si * h_wafer)
x, w = np.polynomial.legendre.leggauss(4)
t = h_film / h_wafer
z = np.concatenate((0.5 * (x + 1), 1 + 0.5 * t * (x + 1)))
weight = np.concatenate((0.5 * M_si * w, 0.5 * t * M_ge * w))
offset = np.concatenate((np.zeros(4), np.full(4, strain)))
design = np.column_stack((np.ones(8), z))
root = np.sqrt(weight)
coef = np.linalg.lstsq(design * root[:, None], -offset * root, rcond=None)[0]
layer_strain = design @ coef + offset
film_mean = float(np.sum(w * layer_strain[4:]) / np.sum(w))
loss_full = strain - film_mean
loss_formula = 4 * r * strain
# the formula is first order in the thickness ratio, hence the 2 % tolerance
assert abs(loss_full / loss_formula - 1) < 0.02

# Rounding of the table: half a unit in the last digit of every entry
half_digit = 0.05e-6
round_bound = 2 * half_digit * (T_relax - T_room)
rng = np.random.default_rng(1)
changes = []
for _ in range(2000):
    noise = rng.uniform(-half_digit, half_digit, (2, len(temp)))
    changes.append(trapezoid(delta + noise[0] - noise[1], temp) - I)
assert max(np.abs(changes)) <= round_bound
worst = trapezoid((alpha_ge + half_digit) - (alpha_si - half_digit), temp) - I
assert abs(worst - round_bound) < 1e-12

strain_600 = np.expm1(integral(delta, T_room, 600.))
strain_85 = np.expm1(integral(delta, 85., T_relax))
curve_error = 0.02 * (I_ge + I_si)
span = T_relax - T_room

print("T (C) | alpha_Ge | alpha_Si | difference (1e-6/K)")
for T, g, s, d in zip(temp, alpha_ge, alpha_si, delta):
    print(f"{T:5.0f} | {g*1e6:.1f} | {s*1e6:.1f} | {d*1e6:.1f}")
print("Interval (C): contribution to I (1e-6)")
for lo, hi in zip(temp[:-1], temp[1:]):
    print(f"{lo:.0f} to {hi:.0f}: {integral(delta, lo, hi)*1e6:.1f}")
print(f"Integral for Ge alone: {I_ge*1e6:.1f} e-6")
print(f"Integral for Si alone: {I_si*1e6:.1f} e-6")
print(f"I, integral of difference: {I*1e6:.1f} e-6")
print(f"Second-order term I^2/2: {I**2/2*1e6:.2f} e-6")
print(f"In-plane strain exp(I)-1: {strain*100:.4f} %")
print(f"Strain from stepwise cooling: {strain_by_cooling()*100:.4f} %")
print(f"Room-temperature alpha only, Ge: {alpha_ge[0]*span*1e6:.1f} e-6")
print(f"Room-temperature alpha only, Si: {alpha_si[0]*span*1e6:.1f} e-6")
print(f"Room-temperature alpha only, I: {delta[0]*span*1e6:.1f} e-6")
print(f"Ge C11, C12: {c11_ge:.0f}, {c12_ge:.0f} GPa")
print(f"Si C11, C12: {c11_si:.0f}, {c12_si:.0f} GPa")
print(f"Biaxial modulus Ge, Si: {M_ge:.1f}, {M_si:.1f} GPa")
print(f"Out-of-plane strain: {strain_perp*100:.4f} %")
print(f"In-plane stress: {stress:.3f} GPa")
print(f"Film, wafer thickness: {h_film:.0f}, {h_wafer:.0f} um")
print(f"Stiffness ratio r: {r:.3e}")
print(f"Strain loss 4 r strain: {loss_formula*100:.5f} %")
print(f"Strain loss, full two-layer: {loss_full*100:.5f} %")
print(f"Spline minus trapezoid I: {(I_spline-I)*1e6:.2f} e-6")
print(f"Coarser table (25,200,400,600,700 C) shift: {(I_coarse-I)*1e6:.1f} e-6")
print(f"Table rounding, worst case: +/-{round_bound*100:.4f} % strain")
print(f"2 % opposite curve errors: +/-{curve_error*100:.4f} % strain")
print(f"Strain if relaxed down to 600 C: {strain_600*100:.4f} %")
print(f"Lattice constants Ge, Si: {a_ge:.3f}, {a_si:.3f} nm")
print(f"Lattice misfit strain of Ge on Si: {misfit*100:.2f} %")
print(f"1 % of misfit left at 700 C: {residual*100:.4f} %")
print(f"Final strain with that residue: {strain_residual*100:.4f} %")
print(f"Strain at 85 C operation: {strain_85*100:.4f} %")
print("tests ok")
```

It prints:

```
T (C) | alpha_Ge | alpha_Si | difference (1e-6/K)
   25 | 5.9 | 2.6 | 3.3
  100 | 6.2 | 3.1 | 3.1
  200 | 6.6 | 3.5 | 3.1
  300 | 6.9 | 3.8 | 3.1
  400 | 7.2 | 4.0 | 3.2
  500 | 7.5 | 4.1 | 3.4
  600 | 7.8 | 4.2 | 3.6
  700 | 8.0 | 4.3 | 3.7
Interval (C): contribution to I (1e-6)
25 to 100: 240.0
100 to 200: 310.0
200 to 300: 310.0
300 to 400: 315.0
400 to 500: 330.0
500 to 600: 350.0
600 to 700: 365.0
Integral for Ge alone: 4763.8 e-6
Integral for Si alone: 2543.8 e-6
I, integral of difference: 2220.0 e-6
Second-order term I^2/2: 2.46 e-6
In-plane strain exp(I)-1: 0.2222 %
Strain from stepwise cooling: 0.2222 %
Room-temperature alpha only, Ge: 3982.5 e-6
Room-temperature alpha only, Si: 1755.0 e-6
Room-temperature alpha only, I: 2227.5 e-6
Ge C11, C12: 129, 48 GPa
Si C11, C12: 166, 64 GPa
Biaxial modulus Ge, Si: 141.3, 180.7 GPa
Out-of-plane strain: -0.1654 %
In-plane stress: 0.314 GPa
Film, wafer thickness: 1, 725 um
Stiffness ratio r: 1.079e-03
Strain loss 4 r strain: 0.00096 %
Strain loss, full two-layer: 0.00096 %
Spline minus trapezoid I: -2.76 e-6
Coarser table (25,200,400,600,700 C) shift: 15.0 e-6
Table rounding, worst case: +/-0.0067 % strain
2 % opposite curve errors: +/-0.0146 % strain
Strain if relaxed down to 600 C: 0.1857 %
Lattice constants Ge, Si: 0.566, 0.543 nm
Lattice misfit strain of Ge on Si: -4.06 %
1 % of misfit left at 700 C: -0.0406 %
Final strain with that residue: 0.1815 %
Strain at 85 C operation: 0.2029 %
tests ok
```
